# Gap and electron mass of GaAs(1-x)N(x) from band anticrossing

## Question

A crystal of GaAs has \(N\) unit cells. In \(n=xN\) of them, chosen at random, nitrogen replaces arsenic. Use the following model.

- The host conduction band is \(E_C(k)=E_C+\hbar^2k^2/2m_C\), where \(E_C\) without an argument is the band edge at \(k=0\). Energies are measured from the valence-band edge, which is assumed not to move with \(x\).
- Each nitrogen atom \(j\), at position \(\mathbf R_j\), contributes one localized state \(|j\rangle\) of energy \(E_N=1.65\) eV. These states are orthonormal, orthogonal to the host states, and not coupled to one another.
- A host Bloch state \(|\mathbf k\rangle\) spreads evenly over the crystal, so its amplitude in any one cell is proportional to \(1/\sqrt N\). Its coupling to nitrogen atom \(j\) is
\[
\langle j|H|\mathbf k\rangle=\frac{C}{\sqrt N}\,e^{i\mathbf k\cdot\mathbf R_j},\qquad C=2.7\ \text{eV}.
\]
- Each Bloch state is treated separately: mixing between different \(\mathbf k\) through the nitrogen atoms is neglected.

For the host take \(E_C=1.42\) eV and \(m_C=0.067\,m_0\), with \(m_0\) the free-electron mass. These numbers, like \(E_N\) and \(C\), are inputs of the model, chosen to resemble GaAs, whose gap is about 1.4 eV. They do not belong to one temperature: 1.42 eV is the room-temperature gap, while \(0.067\,m_0\) is the low-temperature mass, and the room-temperature mass is a few percent smaller. The energies and mass ratios below do not depend on \(m_C\); the absolute masses scale with it, and the wave number in part (e) with its square root.

**(a)** Reduce the problem of one Bloch state and \(n\) nitrogen states to a two-level problem, and find its coupling \(V\) as a function of \(x\).

**(b)** Find the energies of the two resulting bands. Derive the drop \(\delta\) of the band gap and evaluate it at \(x=0.01\).

**(c)** Derive the effective mass at the new band edge and evaluate it at \(x=0.01\). What does the change of mass say about the character of the state?

**(d)** Compare the results with second-order perturbation theory. For which \(x\) can an expansion in powers of \(V^2\) be used? What happens to the mass for strong coupling?

**(e)** At which \(k\) are the two bands closest, and how far apart are they there?

**(f)** How strongly do the answers depend on the assumed host edge, and what does the model leave out?

## Model answers

### (a) The effective coupling

Define the normalized combination of nitrogen states that carries the phases of the Bloch state:
\[
|D\rangle=\frac{1}{\sqrt n}\sum_{j=1}^{n}e^{i\mathbf k\cdot\mathbf R_j}|j\rangle .
\]
In its matrix element with \(|\mathbf k\rangle\) the phases cancel term by term:
\[
\langle D|H|\mathbf k\rangle=\frac{1}{\sqrt n}\sum_{j}e^{-i\mathbf k\cdot\mathbf R_j}\,\frac{C}{\sqrt N}\,e^{i\mathbf k\cdot\mathbf R_j}
=\frac{nC}{\sqrt{nN}}=C\sqrt{\frac nN}.
\]
Hence
\[
V=C\sqrt x .
\]

Now take any combination \(|\phi\rangle=\sum_j c_j|j\rangle\) orthogonal to \(|D\rangle\). Its coupling to the Bloch state is
\[
\langle\phi|H|\mathbf k\rangle=\frac{C}{\sqrt N}\sum_j c_j^*e^{i\mathbf k\cdot\mathbf R_j}=C\sqrt x\,\langle\phi|D\rangle=0 .
\]
There are \(n-1\) independent combinations of this kind, and they remain at \(E_N\). What is left is the matrix
\[
H_2=\begin{pmatrix}E_C(k)&V\\ V&E_N\end{pmatrix}.
\]

The square root arises because \(n\) atoms act together: each coupling is of size \(C/\sqrt N\), and the coherent sum over \(n\) atoms multiplies it by \(\sqrt n\). The positions \(\mathbf R_j\) have dropped out. They would matter if several Bloch states were kept, since the combinations \(|D\rangle\) belonging to different \(\mathbf k\) are in general not orthogonal for random sites. This is the mixing that the model neglects.

### (b) The bands and the gap drop

The eigenvalue condition \(\det(H_2-E)=0\) reads
\[
\bigl(E-E_C(k)\bigr)\bigl(E-E_N\bigr)=V^2 .
\]
Multiplying out gives
\[
E^2-\bigl(E_C(k)+E_N\bigr)E+E_C(k)E_N-V^2=0 .
\]
The discriminant is \((E_C(k)+E_N)^2-4E_C(k)E_N+4V^2=(E_C(k)-E_N)^2+4V^2\), so
\[
E_\pm(k)=\tfrac12\Bigl[E_C(k)+E_N\pm\sqrt{(E_C(k)-E_N)^2+4V^2}\Bigr].
\]

The lower band rises with \(E_C(k)\), as the derivative in part (c) shows, so its minimum stays at \(k=0\). Because the valence edge is fixed, the gap drop equals the drop of this minimum. Write \(E_-(0)=E_C-\delta\) and \(\Delta=E_N-E_C>0\). The eigenvalue condition becomes
\[
(-\delta)(-\delta-\Delta)=V^2\quad\Longrightarrow\quad \delta(\Delta+\delta)=V^2 .
\]
The lower level has \(\delta>0\), so the positive root is the required one:
\[
\delta=\frac{S-\Delta}{2},\qquad S=\sqrt{\Delta^2+4V^2}.
\]

At \(x=0.01\):
\[
\Delta=1.65-1.42=0.23\ \text{eV},\qquad V=2.7\sqrt{0.01}=0.27\ \text{eV},
\]
\[
S=\sqrt{0.23^2+4(0.27)^2}=0.587\ \text{eV},\qquad
\delta=\frac{0.587-0.230}{2}=0.178\ \text{eV}.
\]
The gap falls by about 0.18 eV, from 1.42 to 1.24 eV. As a photon wavelength, the gap moves from about 870 nm to about 1000 nm. The upper band starts at 1.83 eV.

### (c) The mass at the band edge

The lower band depends on \(k\) through \(E_C(k)\), so the chain rule gives
\[
\frac{d^2E_-}{dk^2}=\frac{dE_-}{dE_C}\,\frac{d^2E_C(k)}{dk^2}+\frac{d^2E_-}{dE_C^2}\left(\frac{dE_C(k)}{dk}\right)^2 .
\]
At \(k=0\) the last term vanishes, because the host band is flat there. With \(d^2E_C(k)/dk^2=\hbar^2/m_C\) and the definition \(\hbar^2/m_-=d^2E_-/dk^2\),
\[
\frac{m_C}{m_-}=\frac{dE_-}{dE_C}\equiv w .
\]
Differentiating \(E_-=\frac12[E_C+E_N-S]\), where \(dS/dE_C=(E_C-E_N)/S=-\Delta/S\), gives
\[
w=\frac12\left(1+\frac{\Delta}{S}\right).
\]
This is positive for either sign of \(\Delta\), since \(S>|\Delta|\). The lower band therefore rises with \(E_C(k)\), as used in part (b).

Inserting \(S=\Delta+2\delta\) gives \(w=(\Delta+\delta)/(\Delta+2\delta)\), and therefore
\[
\frac{m_-}{m_C}=\frac1w=1+\frac{\delta}{\Delta+\delta}=1+\frac{\delta^2}{V^2},
\]
where the last form uses \(\Delta+\delta=V^2/\delta\).

At \(x=0.01\):
\[
w=\frac12\left(1+\frac{0.230}{0.587}\right)=0.696,\qquad \frac{m_-}{m_C}=\frac{1}{0.696}=1.44,
\]
\[
m_-=1.44\times0.067\,m_0=0.096\,m_0 .
\]
The mass increases by about 44 percent of its host value.

To see what \(w\) means, write the lower eigenvector as \(a|\mathbf k\rangle+b|D\rangle\). The second row of \((H_2-E_-)\) gives \(Va+(E_N-E_-)b=0\). Since \(E_N-E_-=\Delta+\delta=V^2/\delta\) at \(k=0\), it follows that \(b/a=-\delta/V\), and normalization gives
\[
|a|^2=\frac{1}{1+\delta^2/V^2}=w .
\]
The band-edge state is thus about 70 percent host Bloch state and 30 percent nitrogen state. The nitrogen level has no dispersion, so the curvature is reduced to the host fraction \(w\), as long as \(m_C\) is held fixed; part (f) states the limit of this assumption. Within this model, \(w\) is also the weight found by projecting the band-edge state onto the host Bloch state, which is the operation used to unfold supercell states. A real supercell state contains other Bloch states too, so there the weight and the mass ratio need not agree exactly.

The remaining weight, \(1-w=0.304\), belongs to the upper band. Because \(E_++E_-=E_C(k)+E_N\), the slope \(dE_+/dE_C\) is \(1-w\), and the upper band-edge mass is \(0.067\,m_0/0.304=0.22\,m_0\).

### (d) Weak and strong coupling

Write the drop as
\[
\delta=\frac{\Delta}{2}\left(\sqrt{1+\frac{4V^2}{\Delta^2}}-1\right).
\]
For \(4V^2\ll\Delta^2\), \(\sqrt{1+u}\approx1+u/2\) gives the second-order results
\[
\delta\approx\frac{V^2}{\Delta}=\frac{C^2x}{\Delta},\qquad \frac{m_-}{m_C}\approx1+\frac{\delta}{\Delta}\approx1+\frac{V^2}{\Delta^2}.
\]
At \(x=0.01\) these give a drop of 0.317 eV and a mass factor of 2.38, against 0.178 eV and 1.44 from the two-level solution. The mass formula is the mass factor expanded to first order in \(V^2\). The curvature of the second-order energy \(E_C(k)-V^2/(E_N-E_C(k))\) gives \(m_C/m_-\approx1-V^2/\Delta^2\) instead. This agrees with the formula above to first order in \(V^2\), but at \(x=0.01\) it equals \(-0.38\) and even has the wrong sign. The estimated drop is too large by 78 percent of the two-level value.

The power series of \(\sqrt{1+u}\) diverges for \(u>1\). The expansion in \(V^2\) therefore fails above the fraction at which \(2V=\Delta\):
\[
x_0=\frac{\Delta^2}{4C^2}=0.18\ \text{percent}.
\]
One percent lies well beyond \(x_0\), so adding higher orders would not help. A truncated series is accurate for \(x\ll x_0\).

For strong coupling, \(2V\gg\Delta\), the drop tends to \(V-\Delta/2\) and grows as \(\sqrt x\) instead of \(x\). The mass factor rises with \(x\), because \(\delta\) grows with \(V\) and \(\delta/(\Delta+\delta)\) grows with \(\delta\). That fraction is less than 1 for \(\Delta>0\), so in this model the band-edge mass stays below \(2m_C\). It approaches \(2m_C\) as \(V/\Delta\) grows, because then \(\delta\gg\Delta\) and \(w\to\frac12\). It equals \(2m_C\) at \(\Delta=0\), where the state is shared equally between host and nitrogen.

| \(x\) (percent) | drop (eV) | \(m_-/m_C\) |
|---|---|---|
| 0.25 | 0.062 | 1.21 |
| 0.50 | 0.108 | 1.32 |
| 1.00 | 0.178 | 1.44 |
| 2.00 | 0.284 | 1.55 |

Doubling \(x\) from 1 to 2 percent multiplies the drop by 1.6, which lies between the factor \(\sqrt2\) of strong coupling and the factor 2 of weak coupling.

### (e) Closest approach of the bands

At equal \(k\) the separation is
\[
E_+(k)-E_-(k)=\sqrt{(E_C(k)-E_N)^2+4V^2}\ \ge\ 2V .
\]
Equality holds where the uncoupled levels cross, \(E_C(k)=E_N\), which means \(\hbar^2k^2/2m_C=\Delta\). Hence
\[
k=\frac{\sqrt{2m_C\Delta}}{\hbar}=0.64\ \text{nm}^{-1},\qquad E_+-E_-=2V=0.54\ \text{eV}.
\]
The coupling replaces the crossing by this separation: the levels anticross, hence the name band-anticrossing model. The value of \(k\) relies on the host band being parabolic up to 0.23 eV above its edge. The value \(2V\) holds for any host dispersion, provided \(V\) does not depend on \(k\). In GaAs the nonparabolicity comes from mixing with the valence bands, which also weakens the coupling to nitrogen as \(k\) grows. In a Kane model with the same host mass, the smallest separation is about 0.50 eV and lies near 0.8 nm\(^{-1}\).

### (f) Sensitivity and limits of the model

Since \(\delta=E_C-E_-(0)\), a change of the host edge at fixed \(E_N\) and \(V\) gives
\[
\frac{d\delta}{dE_C}=1-w=0.304 .
\]
Raising the host edge by 10 meV increases the drop by 3 meV and changes the mass factor from 1.44 to 1.45. The drop at one percent stays at 0.18 eV, while the mass increase moves from 44 to 45 percent, so an error of this size in the host edge shifts at most the second digit of these two results. This estimate covers the host edge only; \(C\) and \(m_C\) were not varied.

A larger uncertainty lies in the model itself. It holds \(m_C\) fixed, although the small mass of GaAs comes mainly from coupling to the valence bands and is roughly proportional to the gap. Lowering the edge strengthens this coupling, so the mass factor becomes roughly \((1/w)\,E_-(0)/E_C=1.44\times1.24/1.42\approx1.26\) at one percent. Kane models fitted to the same host mass give 1.23 to 1.28, with little or no further rise at two percent. A heavier band-edge mass at one percent is thus common to both descriptions, while the continued rise beyond about one percent and the limit \(2m_C\) are properties of the fixed-mass model. It has no nitrogen pairs or clusters, which would add levels at other energies, no broadening of the levels by disorder, and no direct shift of \(E_C\), \(E_N\) or the valence edge with composition. It also keeps one Bloch state at a time, so \(E_N\) and \(C\) have to be read as effective parameters. This matters: the other Bloch states push the nitrogen level down by an amount that depends on the whole host band, about 0.46 eV for a nearest-neighbor fcc band of the same mass. For that band with random sites, the drop at one percent is about 0.165 eV and the mass factor about 1.4 if 1.65 eV is the level after this shift. They are about 0.38 eV and 3.3 if 1.65 eV is the level before it. The values 0.18 eV and 44 percent are results of this model with the stated inputs. The numerical check confirms the two-level formulas by diagonalizing the matrix with many separate nitrogen atoms; it does not test the omitted effects.

## Calculated quantities

```
host conduction edge (input)        1.42 eV
host mass (input)                   0.067 m0
nitrogen level (input)              1.65 eV
coupling constant C (input)         2.7 eV
nitrogen fraction x (input)         0.01
level distance Delta                0.2300 eV
coupling V                          0.2700 eV
square root of Delta^2 + 4V^2       0.5869 eV
lower band edge = alloy gap         1.2415 eV
upper band edge                     1.8285 eV
gap drop                            0.1785 eV
host gap as photon wavelength       873 nm
alloy gap as photon wavelength      999 nm
host weight w of lower edge         0.6959
lower-band mass factor              1.4369
lower-band mass                     0.0963 m0
lower-band mass increase            43.7 percent
upper-band mass factor              3.289
upper-band mass                     0.220 m0
second-order estimate of drop       0.3170 eV
second-order mass factor            2.378
fraction x0 where 2V = Delta        0.181 percent
mass factor at Delta = 0            2.0000
d(drop)/d(host edge)                0.3041
drop, host edge 10 meV higher       0.1815 eV
mass factor, edge 10 meV higher     1.4521
wave number of closest approach     0.636 1/nm
band separation there               0.5400 eV
x (percent)   gap (eV)   drop (eV)   mass factor
    0.25       1.3577     0.0623       1.2132
    0.50       1.3121     0.1079       1.3193
    1.00       1.2415     0.1785       1.4369
    2.00       1.1362     0.2838       1.5523
```
